# Correlated disorder with a spectral window: apparent mobility edges in one dimension: a numerical check

```python
# RESULT UNDER TEST
# Chain psi(n+1) + psi(n-1) + eps(n) psi(n) = E psi(n), E = 2 cos k, hopping t = 1.
# eps is Gaussian, variance sigma^2, power spectrum S(q) = pi sigma^2/q0 for |q| < q0, else 0.
# Lyapunov exponent per site: lambda = S(2k)/(8 sin^2 k) + O(sigma^4).
# Where S(2k) = 0 the exponent is not zero but of fourth order (two-step backscattering),
# and for q0 < k < pi - q0 it starts beyond fourth order: the mobility edges are apparent.
# T is the transmission of a finite chain; -1/2 <ln T> grows by lambda per site.
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq

rng = np.random.default_rng(20)
PI = np.pi
q0 = 0.4 * PI
s_unit = PI / q0                      # S inside the box for sigma = 1
n_sites, n_chains = 4096, 4000


def minus_half_log_t(noise, sigma, ks, stops):
    """-1/2 ln T at the given lengths; noise has shape (sites, chains)."""
    ks = np.asarray(ks, float)[:, None]
    energy = 2 * np.cos(ks)
    shape = (2, len(ks), noise.shape[1])
    prev, cur, work = np.zeros(shape), np.zeros(shape), np.empty(shape)
    prev[1] = 1 / np.sin(ks)
    cur[0] = 1.0
    cur[1] = 1 / np.tan(ks)
    log_size = np.zeros(shape[1:])
    out = []
    for n, row in enumerate(noise, 1):
        np.multiply(energy - sigma * row, cur, out=work)
        np.subtract(work, prev, out=prev)
        prev, cur = cur, prev
        if n % 64 == 0:
            size = np.sqrt((cur**2 + prev**2).sum(axis=0))
            cur /= size
            prev /= size
            log_size += np.log(size)
        if n in stops:
            norm = (cur**2 + prev**2 - energy * cur * prev).sum(axis=0)
            total = np.logaddexp(np.log(norm) + 2 * log_size, np.log(2.0))
            out.append(0.5 * (total - np.log(4.0)))
    return out


def exponent(noise, sigma, ks):
    """Growth rate between two lengths, its standard error, and typical T of 100 sites."""
    n_end = len(noise)
    n_start = n_end // 8
    short, first, last = minus_half_log_t(noise, sigma, ks, (100, n_start, n_end))
    rate = (last - first) / (n_end - n_start)
    error = rate.std(axis=1) / np.sqrt(rate.shape[1])
    return rate.mean(axis=1), error, np.exp(-2 * short.mean(axis=1))


def second_order(k):
    return s_unit / (8 * np.sin(k)**2) if 2 * k < q0 else 0.0


def fourth_order_closed(k):
    x = q0 - k
    log_term = np.log(np.sin((k + x) / 2) / np.sin((k - x) / 2))
    j = (np.sin(x) / (np.cos(x) - np.cos(k)) + log_term / np.tan(k)) / np.sin(k)**2
    return s_unit**2 * j / (16 * PI * np.sin(k)**2)


def fourth_order_integral(k, points=400001):
    q = -PI + 2 * PI * (np.arange(points) + 0.5) / points
    other = (2 * k - q + PI) % (2 * PI) - PI
    allowed = (np.abs(q) < q0) & (np.abs(other) < q0)
    gap = 2 * np.cos(k) - 2 * np.cos(k - q[allowed])
    return s_unit**2 * np.sum(1 / gap**2) / points / (4 * np.sin(k)**2)


# --- transmission: transfer matrix, Green function, phase average, Born formula
k_test = 1.0
sample = rng.normal(size=(40, 1))
half_log = minus_half_log_t(sample, 0.5, [k_test], (40,))[0][0, 0]
matrix = np.diag(2 * np.cos(k_test) - 0.5 * sample[:, 0]).astype(complex)
matrix -= np.eye(40, k=1) + np.eye(40, k=-1)
matrix[0, 0] -= np.exp(1j * k_test)
matrix[-1, -1] -= np.exp(1j * k_test)
t_green = 4 * np.sin(k_test)**2 * abs(np.linalg.inv(matrix)[0, -1])**2
assert abs(half_log + 0.5 * np.log(t_green)) < 1e-8
angle = 2 * PI * np.arange(20000) / 20000
old = np.sin(angle) / np.sin(k_test)
new = np.cos(angle) + np.cos(k_test) * old
for value in sample[:, 0]:
    old, new = new, (2 * np.cos(k_test) - 0.5 * value) * new - old
radius2 = new**2 + old**2 - 2 * np.cos(k_test) * new * old
phase_average = 0.5 * np.log(radius2).mean()
assert abs(phase_average - half_log) < 1e-6

weak = rng.normal(size=(200, 8))
log_t_weak = 2 * minus_half_log_t(weak, 1e-4, [k_test], (200,))[0][0].sum()
fourier = np.exp(2j * k_test * np.arange(200)) @ weak
born = 1e-8 * np.sum(np.abs(fourier)**2) / (4 * np.sin(k_test)**2)
assert abs(log_t_weak / born - 1) < 0.01

# --- correlated disorder of unit variance, built in chunks
n_modes = int(q0 * n_sites / (2 * PI)) + 1
disorder = np.empty((n_sites, n_chains))
for start in range(0, n_chains, 500):
    coef = rng.normal(size=(n_modes, 500)) + 1j * rng.normal(size=(n_modes, 500))
    coef *= np.sqrt(n_sites * s_unit / 2)
    coef[0] = np.sqrt(2) * coef[0].real
    disorder[:, start:start + 500] = np.fft.irfft(coef, n=n_sites, axis=0)
part = disorder[:, :500]
corr = [np.mean(part[:n_sites - m] * part[m:]) for m in range(6)]
corr_formula = np.sinc(q0 * np.arange(6) / PI)
assert np.max(np.abs(corr - corr_formula)) < 0.006

# --- exponents from transfer matrices
k_over_pi = np.array([0.16, 0.18, 0.24, 0.26, 0.30, 0.34, 0.46])
ks = k_over_pi * PI
sigmas = (0.025, 0.05, 0.1, 0.2, 0.3)
runs = {s: exponent(disorder, s, ks) for s in sigmas}
white = rng.normal(size=(n_sites, 1000))
white_rate = exponent(white, 0.05, [ks[4]])[0][0]
white_formula = 0.05**2 / (8 * np.sin(ks[4])**2)
assert abs(white_rate / white_formula - 1) < 0.08
for i in (0, 1):
    assert abs(runs[0.025][0][i] / (0.025**2 * second_order(ks[i])) - 1) < 0.06
for i in (3, 4, 5):
    closed = fourth_order_closed(ks[i])
    assert abs(closed / fourth_order_integral(ks[i]) - 1) < 1e-3
    assert abs(runs[0.05][0][i] / (0.05**4 * closed) - 1) < 0.10
assert fourth_order_integral(ks[6]) == 0.0


def power(i, low, high):
    return np.log(runs[high][0][i] / runs[low][0][i]) / np.log(high / low)


power_out, power_in, power_mid = power(0, 0.025, 0.05), power(4, 0.05, 0.1), power(6, 0.2, 0.3)
assert abs(power_out - 2) < 0.15
assert abs(power_in - 4) < 0.35
assert power_mid > 5
assert runs[0.05][0][4] < 0.01 * white_rate

# --- superlattice miniband (energies in eV, lengths in nm)
well, barrier, offset, mass_w, mass_b = 5.0, 2.5, 0.25, 0.067, 0.09
period = well + barrier
kinetic = const.hbar**2 / (2 * const.m_e) / const.e * 1e18


def bloch_cosine(e, v, w, mw):
    q = np.sqrt(mw * e / kinetic)
    kap = np.sqrt(mass_b * (v - e) / kinetic + 0j)
    eta = kap * mw / (q * mass_b)
    mixed = 0.5 * (eta - 1 / eta) * np.sin(q * w) * np.sinh(kap * barrier)
    return (np.cos(q * w) * np.cosh(kap * barrier) + mixed).real


def miniband(v=offset, w=well, mw=mass_w, mesh=32):
    grid = np.linspace(0.002, 0.6, 3001)
    values = bloch_cosine(grid, v, w, mw)
    above = int(np.argmax(values < -1))
    following = above + int(np.argmax(values[above:] > -1))
    phase = 2 * PI * np.arange(mesh) / mesh
    band = np.array([brentq(lambda e: bloch_cosine(e, v, w, mw) - np.cos(p),
                            grid[0], grid[above], xtol=1e-14) for p in phase])
    hops = [np.mean(band * np.cos(m * phase)) for m in range(3)]
    return hops, band[0], band[mesh // 2], grid[following]


(center, hop1, hop2), bottom, top, second_bottom = miniband()
t_mev = 1e3 * abs(hop1)
mesh_shift = 1e3 * abs(miniband(mesh=16)[0][1] - hop1)
assert mesh_shift < 0.01
cells = 300
dx = period / cells
in_well = np.arange(cells) < round(well / dx)
masses = np.where(in_well, mass_w, mass_b)
face = 2 / (masses + np.roll(masses, -1)) * kinetic / dx**2
for sign, reference in ((1, bottom), (-1, top)):
    ham = np.diag(np.where(in_well, 0.0, offset) + face + np.roll(face, 1))
    for j in range(cells - 1):
        ham[j, j + 1] = ham[j + 1, j] = -face[j]
    ham[0, -1] = ham[-1, 0] = -sign * face[-1]
    assert abs(np.linalg.eigvalsh(ham)[0] - reference) < 2e-4

# --- sizes of neglected effects for the example
sig = 0.2
sigma_mev = sig * t_mev
lift = 1e-3
raised = miniband(v=offset - lift)[0]
level_change = lift + raised[0] - center
hop_change = (abs(raised[1]) - abs(hop1)) / level_change * sigma_mev
monolayer = 0.283
step_shift = 1e3 * (miniband(w=well + monolayer)[0][0] - center)
gap_rough = 1.5
heavy = miniband(mw=mass_w * (1 + center / gap_rough))[0]
residual_mev = 1.0
residual_rate = (residual_mev / t_mev)**2 / (8 * np.sin(ks[4])**2)
tau = 1e-12
hbar_mev = const.hbar / const.e * 1e3
coherent = [2 * t_mev * np.sin(ks[i]) * tau / hbar_mev for i in (0, 4)]
temperature = 4.0
thermal = const.k * temperature / const.e * 1e3
round_2k = s_unit * sig**2 / (2 * PI * np.sin(q0 / 2)**2)
round_mev = np.sin(q0 / 2) * round_2k * t_mev
field = 1e-3 / (100 * period * 1e-7)
edge2, edge4 = 2 * np.cos(q0 / 2), 2 * np.cos(q0)

print(f"q0/pi = {q0/PI:.2f}; S/sigma^2 in box = {s_unit:.3f}; "
      f"{n_chains} chains of {n_sites} sites")
print(f"correlation at distance 1, 2, 3: sampled {corr[1]:.4f} {corr[2]:.4f} {corr[3]:.4f}")
print("  formula " + " ".join(f"{c:.4f}" for c in corr_formula[1:4]))
print(f"second-order edge |E|/t = {edge2:.4f}; fourth-order edge |E|/t = {edge4:.4f}")
print(f"40-site sample, sigma 0.5 t, k = 1: -1/2 ln T = {half_log:.6f}, "
      f"phase average of ln R = {phase_average:.6f}")
print(f"weak samples: -ln T over Born formula = {log_t_weak/born:.5f}")
print("Outside window, sigma = 0.025 t: k/pi, lambda, std error, formula (per site)")
for i in (0, 1):
    print(f"  {k_over_pi[i]:.2f} {runs[0.025][0][i]:.4e} {runs[0.025][1][i]:.1e} "
          f"{0.025**2*second_order(ks[i]):.4e}")
print("Inside window, sigma = 0.05 t: k/pi, lambda, std error, fourth-order formula")
for i in (3, 4, 5):
    print(f"  {k_over_pi[i]:.2f} {runs[0.05][0][i]:.3e} {runs[0.05][1][i]:.1e} "
          f"{0.05**4*fourth_order_closed(ks[i]):.3e}")
print(f"white noise, sigma = 0.05 t, k/pi = 0.30: lambda = {white_rate:.3e}, "
      f"formula {white_formula:.3e} per site")
print(f"power of sigma at k/pi = 0.16 (0.025 to 0.05 t): {power_out:.2f}")
print(f"power of sigma at k/pi = 0.30 (0.05 to 0.1 t): {power_in:.2f}")
print(f"power of sigma at k/pi = 0.46 (0.2 to 0.3 t): {power_mid:.2f}")
print(f"SUPERLATTICE: well {well} nm, barrier {barrier} nm, offset {offset} eV, "
      f"masses {mass_w}, {mass_b} m_e")
print(f"miniband {1e3*bottom:.2f} to {1e3*top:.2f} meV, mean {1e3*center:.2f} meV; "
      f"t = {t_mev:.3f} meV")
print(f"shift of t, mesh 16 to 32: {mesh_shift:.1e} meV")
print(f"sigma = {sig} t = {sigma_mev:.3f} meV; second-order edges at +-{edge2*t_mev:.2f} meV, "
      f"fourth-order at +-{edge4*t_mev:.2f} meV")
print("Nearest-neighbour chain with this t: k/pi, E/t, |E| (meV), lambda, std error, 1/lambda (periods), (nm), typical T of 100")
rate, err, typical = runs[sig]
for i, k in enumerate(ks):
    print(f"  {k_over_pi[i]:.2f} {2*np.cos(k):.3f} {2*np.cos(k)*t_mev:.2f} {rate[i]:.2e} "
          f"{err[i]:.0e} {1/rate[i]:.3g} {period/rate[i]:.3g} {typical[i]:.3g}")
print(f"leading formulas at sigma = 0.2 t: k/pi 0.16: {sig**2*second_order(ks[0]):.2e}; "
      f"0.30: {sig**4*fourth_order_closed(ks[4]):.2e} per site")
print(f"scale of edge rounding (not its full width): {round_2k:.4f} rad in 2k, {round_mev:.3f} meV")
print("NEGLECTED EFFECTS")
print(f"second-neighbour hopping {1e3*hop2:.3f} meV, edge shift {2e3*hop2*np.cos(q0):.3f} meV")
print(f"gap to second miniband: {1e3*(second_bottom-top):.0f} meV")
print(f"rms change of hopping if all wells move by sigma: {hop_change:.3f} meV")
print(f"t with only the well mass raised for gap {gap_rough} eV (rough, barrier mass not corrected): {1e3*abs(heavy[1]):.2f} meV")
print(f"shift of miniband mean for one extra monolayer in every well ({monolayer} nm): {step_shift:.2f} meV")
print(f"residual white disorder {residual_mev} meV (assumed), k/pi 0.30: "
      f"1/lambda = {1/residual_rate:.0f} periods")
print(f"phase-breaking time {tau*1e12:.0f} ps (rough): path at k/pi 0.16, 0.30: "
      f"{coherent[0]:.1f}, {coherent[1]:.1f} periods")
print(f"thermal energy at {temperature} K: {thermal:.3f} meV")
print(f"field that tilts 100 periods by 1 meV: {field:.1f} V/cm")
print("no test failed")
```

Running it gives:

```
q0/pi = 0.40; S/sigma^2 in box = 2.500; 4000 chains of 4096 sites
correlation at distance 1, 2, 3: sampled 0.7571 0.2341 -0.1558
  formula 0.7568 0.2339 -0.1559
second-order edge |E|/t = 1.6180; fourth-order edge |E|/t = 0.6180
40-site sample, sigma 0.5 t, k = 1: -1/2 ln T = 1.521431, phase average of ln R = 1.521431
weak samples: -ln T over Born formula = 0.99950
Outside window, sigma = 0.025 t: k/pi, lambda, std error, formula (per site)
  0.16 8.4734e-04 7.1e-06 8.4155e-04
  0.18 6.7191e-04 6.2e-06 6.8027e-04
Inside window, sigma = 0.05 t: k/pi, lambda, std error, fourth-order formula
  0.26 8.330e-06 1.5e-07 8.274e-06
  0.30 2.405e-06 4.6e-08 2.391e-06
  0.34 7.355e-07 1.5e-08 7.270e-07
white noise, sigma = 0.05 t, k/pi = 0.30: lambda = 4.770e-04, formula 4.775e-04 per site
power of sigma at k/pi = 0.16 (0.025 to 0.05 t): 1.98
power of sigma at k/pi = 0.30 (0.05 to 0.1 t): 4.12
power of sigma at k/pi = 0.46 (0.2 to 0.3 t): 6.54
SUPERLATTICE: well 5.0 nm, barrier 2.5 nm, offset 0.25 eV, masses 0.067, 0.09 m_e
miniband 59.86 to 97.94 meV, mean 77.08 meV; t = 9.379 meV
shift of t, mesh 16 to 32: 5.3e-09 meV
sigma = 0.2 t = 1.876 meV; second-order edges at +-15.17 meV, fourth-order at +-5.80 meV
Nearest-neighbour chain with this t: k/pi, E/t, |E| (meV), lambda, std error, 1/lambda (periods), (nm), typical T of 100
  0.16 1.753 16.44 4.63e-02 6e-05 21.6 162 0.000104
  0.18 1.689 15.84 3.49e-02 5e-05 28.7 215 0.000993
  0.24 1.458 13.67 5.54e-03 2e-05 181 1.35e+03 0.317
  0.26 1.369 12.84 2.73e-03 1e-05 366 2.74e+03 0.548
  0.30 1.176 11.03 7.89e-04 7e-06 1.27e+03 9.51e+03 0.84
  0.34 0.964 9.04 2.48e-04 3e-06 4.03e+03 3.02e+04 0.941
  0.46 0.251 2.35 2.19e-06 6e-08 4.57e+05 3.43e+06 0.994
leading formulas at sigma = 0.2 t: k/pi 0.16: 5.39e-02; 0.30: 6.12e-04 per site
scale of edge rounding (not its full width): 0.0461 rad in 2k, 0.254 meV
NEGLECTED EFFECTS
second-neighbour hopping 0.884 meV, edge shift 0.546 meV
gap to second miniband: 139 meV
rms change of hopping if all wells move by sigma: 0.057 meV
t with only the well mass raised for gap 1.5 eV (rough, barrier mass not corrected): 9.06 meV
shift of miniband mean for one extra monolayer in every well (0.283 nm): -4.93 meV
residual white disorder 1.0 meV (assumed), k/pi 0.30: 1/lambda = 461 periods
phase-breaking time 1 ps (rough): path at k/pi 0.16, 0.30: 13.7, 23.1 periods
thermal energy at 4.0 K: 0.345 meV
field that tilts 100 periods by 1 meV: 13.3 V/cm
no test failed
```
